# When a finite grain-size window favours polar HfO2: test program

```python
"""Size window of the polar phase among three competing HfO2 phases.

Result under test: with monoclinic (m) lowest in bulk, polar orthorhombic (o)
is the most stable phase in a finite grain-size window if and only if
  s_t < s_o < s_m  and  (u_o-u_m)/(u_t-u_m) < (s_m-s_o)/(s_m-s_t).
u: bulk energy per formula unit (f.u.); s: surface energy per area;
t: tetragonal; x: grain area/volume; d: grain diameter; v: volume per f.u.
Phase order in every array: m, o, t. Material inputs are rough, rounded values.
"""
from fractions import Fraction
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar


def envelope_window(bulk, slope):
    """Interval of x where o is strictly lowest, found by probing energies."""
    crossings = set()
    for i, j in ((0, 1), (0, 2), (1, 2)):
        if slope[i] != slope[j]:
            x = (bulk[j] - bulk[i]) / (slope[i] - slope[j])
            if x > 0:
                crossings.add(x)
    edges = [0] + sorted(crossings)
    won = []
    for k, left in enumerate(edges):
        right = edges[k + 1] if k + 1 < len(edges) else None
        probe = left + 1 if right is None else (left + right) / 2
        energy = [b + a * probe for b, a in zip(bulk, slope)]
        if energy[1] < min(energy[0], energy[2]):
            won.append((left, right))
    return (won[0][0], won[-1][1]) if won else None


# Exact test over all orderings of small rational parameters
cases = windows = ordered_without_window = 0
for numbers in product(range(1, 7), repeat=5):
    uo, ut, sm, so, st = map(Fraction, numbers)
    found = envelope_window([Fraction(0), uo, ut], [sm, so, st])
    finite = found is not None and found[0] > 0 and found[1] is not None
    predicted = st < so < sm and uo / ut < (sm - so) / (sm - st)
    assert finite == predicted
    if finite:
        assert found == (uo / (sm - so), (ut - uo) / (so - st))
        assert uo < ut
        assert found[0] < ut / (sm - st) < found[1]
    cases += 1
    windows += finite
    ordered_without_window += (uo < ut and st < so < sm and not finite)
assert windows > 0 and ordered_without_window > 0

# Example: meV per f.u., J/m2, nm3
bulk = np.array([0.0, 60.0, 140.0])
surface = np.array([3.2, 2.6, 2.1])
volume = 0.034
to_mev_nm2 = 1e-18 / const.e * 1e3
slope = surface * volume * to_mev_nm2


def diameters(u, a):
    """Lower edge, upper edge and m-t crossing for spheres, in nm."""
    return np.array([6 * (a[1] - a[2]) / (u[2] - u[1]),
                     6 * (a[0] - a[1]) / (u[1] - u[0]),
                     6 * (a[0] - a[2]) / (u[2] - u[0])])


def sphere_total(phase, d, volumes):
    """Total energy in meV at the N of a monoclinic sphere of diameter d."""
    number = np.pi * d**3 / (6 * volumes[0])
    radius = (3 * number * volumes[phase] / (4 * np.pi))**(1 / 3)
    area = 4 * np.pi * radius**2
    return number * bulk[phase] + surface[phase] * to_mev_nm2 * area


def sphere_crossing(i, j, volumes):
    return brentq(lambda d: sphere_total(i, d, volumes)
                  - sphere_total(j, d, volumes), 1, 100)


equal_volumes = np.full(3, volume)
d_low, d_high, d_mt = diameters(bulk, slope)
pairs = ((1, 2), (0, 1), (0, 2))
assert np.allclose([sphere_crossing(i, j, equal_volumes) for i, j in pairs],
                   [d_low, d_high, d_mt], rtol=1e-9)
bulk_ratio = bulk[1] / bulk[2]
surface_ratio = (surface[0] - surface[1]) / (surface[0] - surface[2])
margin = surface_ratio * bulk[2] - bulk[1]


def advantage(d):
    number = np.pi * d**3 / (6 * volume)
    e = [sphere_total(i, d, equal_volumes) / number for i in range(3)]
    return min(e[0], e[2]) - e[1]


best = minimize_scalar(lambda d: -advantage(d), bounds=(d_low, d_high),
                       method="bounded", options={"xatol": 1e-9})
assert abs(best.x - d_mt) < 1e-5 and abs(-best.fun - margin) < 1e-4


def window_with(extra=0.0, u=bulk, a=slope):
    return envelope_window(u + np.array([0, extra, 0]), a)


assert window_with(0.999 * margin) is not None
assert window_with(1.001 * margin) is None
surface_o_max = surface[0] - bulk_ratio * (surface[0] - surface[2])
for shift, is_open in ((-1e-3, True), (1e-3, False)):
    trial = surface.copy()
    trial[1] = surface_o_max + shift
    assert (window_with(a=trial * volume * to_mev_nm2) is not None) == is_open

# Contrast: correct orderings but no window
contrast = np.array([0.0, 80.0, 140.0])
contrast_low, contrast_high, _ = diameters(contrast, slope)
assert window_with(u=contrast) is None and contrast_low > contrast_high

# Different phase volumes, and columns through a film
volume_ratios = np.array([1.0, 0.97, 0.95])
volume_edges = diameters(bulk, slope * volume_ratios**(2 / 3))
assert np.allclose([sphere_crossing(i, j, volume * volume_ratios)
                    for i, j in pairs], volume_edges, rtol=1e-9)
height = 10.0


def column_total(phase, d):
    number = np.pi * d**2 * height / (4 * volume)
    area = np.pi * d * height + np.pi * d**2 / 2
    return number * bulk[phase] + surface[phase] * to_mev_nm2 * area


column_edges = [4 / (6 / d - 2 / height) for d in (d_low, d_high)]
column_roots = [brentq(lambda d: column_total(i, d) - column_total(j, d),
                       1, 100) for i, j in ((1, 2), (0, 1))]
assert np.allclose(column_edges, column_roots, rtol=1e-9)

# Depolarization of a uniformly polarized sphere in a dielectric
polarization, eps_in, eps_out = 0.5, 30.0, 30.0
density_to_mev = volume * 1e-27 / const.e * 1e3
depol = (polarization**2 / (2 * const.epsilon_0 * (eps_in + 2 * eps_out))
         * density_to_mev)
# Unit radius: potential a*r*cos(theta) inside, b*cos(theta)/r**2 outside
a_in, b_out = np.linalg.solve([[1, -1], [eps_in, 2 * eps_out]],
                              [0, polarization / const.epsilon_0])
angular = quad(lambda c: 2 * np.pi * (1 + 3 * c**2), -1, 1)[0]
radial = quad(lambda r: r**-4, 1, np.inf)[0]
field_energy = 0.5 * const.epsilon_0 * (
    eps_in * a_in**2 * 4 * np.pi / 3 + eps_out * b_out**2 * angular * radial)
assert np.isclose(field_energy / (4 * np.pi / 3) * density_to_mev, depol,
                  rtol=1e-8)
assert window_with(depol) is None
compensation = 1 - np.sqrt(margin / depol)
assert window_with(depol * (1 - compensation - 0.001)**2) is not None
assert window_with(depol * (1 - compensation + 0.001)**2) is None

# Equal-biaxial strain with a stress-free film normal
young, poisson, strain = 210e9, 0.30, 0.01
strain_cost = young / (1 - poisson) * strain**2 * density_to_mev
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))


def elastic_mev(z):
    """Elastic energy per f.u.; z is normal strain over in-plane strain."""
    density = strain**2 * (0.5 * lame * (2 + z)**2 + shear * (2 + z**2))
    return density * density_to_mev


relaxed = minimize_scalar(elastic_mev, bounds=(-3, 3), method="bounded",
                          options={"xatol": 1e-9})
assert np.isclose(relaxed.fun, strain_cost, rtol=1e-8)
strain_limit = strain * np.sqrt(margin / strain_cost)

# Temperature: constant entropy differences, surface energies held fixed
transition_t, room_t, anneal_t = 2000.0, 300.0, 800.0
entropy_t = bulk[2] / transition_t


def free_bulk(temperature, entropy_o=0.0):
    return bulk - temperature * np.array([0, entropy_o, entropy_t])


closing_t = (bulk[2] - bulk[1] / surface_ratio) / entropy_t
assert window_with(u=free_bulk(closing_t - 1)) is not None
assert window_with(u=free_bulk(closing_t + 1)) is None
room_bulk = free_bulk(room_t)
room_edges = diameters(room_bulk, slope)
room_margin = surface_ratio * room_bulk[2] - room_bulk[1]
room_found = window_with(u=room_bulk)
assert np.allclose([6 / room_found[1], 6 / room_found[0]], room_edges[:2])
needed_entropy = (bulk[1] - surface_ratio
                  * free_bulk(anneal_t)[2]) / anneal_t
assert window_with(u=free_bulk(anneal_t, needed_entropy * 1.01)) is not None
assert window_with(u=free_bulk(anneal_t, needed_entropy * 0.99)) is None
combined_margin = room_margin - strain_cost
assert (window_with(strain_cost, u=room_bulk) is not None) == (
    combined_margin > 0)
units_in_grain = np.pi * d_mt**3 / (6 * volume)
grain_margin = units_in_grain * margin / 1e3
thermal_energy = const.k * room_t / const.e

print(f"Rational cases: {cases}; finite windows: {windows}")
print(f"Correct orderings but no window: {ordered_without_window} cases")
print("Rough example inputs, phase order m, o, t:")
print("Bulk energies:", bulk, "meV/f.u.")
print("Surface energies:", surface, "J/m2")
print(f"Common volume: {volume:.3f} nm3/f.u.")
print("Surface slopes v*s:", np.round(slope, 1), "meV nm/f.u.")
print(f"Bulk ratio: {bulk_ratio:.4f}; surface ratio: {surface_ratio:.4f}")
print(f"Polar window, spheres: {d_low:.2f} to {d_high:.2f} nm")
print(f"m-t crossing diameter: {d_mt:.2f} nm")
print(f"Largest polar advantage: {margin:.2f} meV/f.u.")
print(f"Upper bound on polar surface energy: {surface_o_max:.3f} J/m2")
for d, winner in ((6.0, 2), (10.0, 1), (16.0, 0)):
    e = bulk + slope * 6 / d
    assert np.argmin(e) == winner
    print(f"d={d:.0f} nm: e_o-e_m={e[1]-e[0]:.2f}, "
          f"e_t-e_m={e[2]-e[0]:.2f} meV/f.u.; lowest {'mot'[winner]}")
print(f"Contrast polar bulk energy: {contrast[1]:.0f} meV/f.u.")
print(f"Contrast bulk ratio: {contrast[1]/contrast[2]:.4f}")
print(f"Contrast: o beats m below {contrast_high:.2f} nm")
print(f"Contrast: o beats t above {contrast_low:.2f} nm; no window")
print("Volume ratios to m:", volume_ratios)
print(f"Unequal-volume window (diameter as m): {volume_edges[0]:.2f} to "
      f"{volume_edges[1]:.2f} nm")
print(f"Column height: {height:.0f} nm")
print(f"Column window: {column_edges[0]:.2f} to {column_edges[1]:.2f} nm")
print(f"Polarization: {polarization*100:.0f} uC/cm2")
print(f"Permittivities inside, outside: {eps_in:.0f}, {eps_out:.0f}")
print(f"Unscreened depolarizing field: {a_in/1e8:.2f} MV/cm")
print(f"Unscreened depolarization cost: {depol:.2f} meV/f.u.")
print(f"Minimum compensation, single-domain sphere: {compensation*100:.1f} %")
print(f"Young modulus: {young/1e9:.0f} GPa; Poisson ratio: {poisson:.2f}")
print(f"Cost of {strain*100:.1f} % strain in o: {strain_cost:.2f} meV/f.u.")
print(f"Strain in o that closes window: {strain_limit*100:.2f} %")
print(f"Rough bulk m-t transition: {transition_t:.0f} K")
print(f"Entropy difference t-m, held constant: {entropy_t:.4f} meV/K/f.u.")
print("Next four lines take equal entropies for o and m:")
print(f"Window at {room_t:.0f} K: {room_edges[0]:.2f} to "
      f"{room_edges[1]:.2f} nm")
print(f"Margin at {room_t:.0f} K: {room_margin:.2f} meV/f.u.")
print(f"Same margin with strain cost: {combined_margin:.2f} meV/f.u.")
print(f"Window closes at: {closing_t:.0f} K")
print(f"Entropy o-m needed at {anneal_t:.0f} K: more than "
      f"{needed_entropy:.4f} meV/K/f.u.")
print(f"Formula units in grain at m-t crossing: {units_in_grain:.0f}")
print(f"Whole-grain margin without strain or entropy: {grain_margin:.0f} eV")
print(f"Thermal energy at {room_t:.0f} K: {thermal_energy:.4f} eV")
print("every check passed")
```

Running it gives:

```
Rational cases: 7776; finite windows: 131
Correct orderings but no window: 169 cases
Rough example inputs, phase order m, o, t:
Bulk energies: [  0.  60. 140.] meV/f.u.
Surface energies: [3.2 2.6 2.1] J/m2
Common volume: 0.034 nm3/f.u.
Surface slopes v*s: [679.1 551.7 445.6] meV nm/f.u.
Bulk ratio: 0.4286; surface ratio: 0.5455
Polar window, spheres: 7.96 to 12.73 nm
m-t crossing diameter: 10.00 nm
Largest polar advantage: 16.36 meV/f.u.
Upper bound on polar surface energy: 2.729 J/m2
d=6 nm: e_o-e_m=-67.33, e_t-e_m=-93.43 meV/f.u.; lowest t
d=10 nm: e_o-e_m=-16.40, e_t-e_m=-0.06 meV/f.u.; lowest o
d=16 nm: e_o-e_m=12.25, e_t-e_m=52.46 meV/f.u.; lowest m
Contrast polar bulk energy: 80 meV/f.u.
Contrast bulk ratio: 0.5714
Contrast: o beats m below 9.55 nm
Contrast: o beats t above 10.61 nm; no window
Volume ratios to m: [1.   0.97 0.95]
Unequal-volume window (diameter as m): 8.25 to 13.84 nm
Column height: 10 nm
Column window: 7.22 to 14.75 nm
Polarization: 50 uC/cm2
Permittivities inside, outside: 30, 30
Unscreened depolarizing field: 6.27 MV/cm
Unscreened depolarization cost: 33.29 meV/f.u.
Minimum compensation, single-domain sphere: 29.9 %
Young modulus: 210 GPa; Poisson ratio: 0.30
Cost of 1.0 % strain in o: 6.37 meV/f.u.
Strain in o that closes window: 1.60 %
Rough bulk m-t transition: 2000 K
Entropy difference t-m, held constant: 0.0700 meV/K/f.u.
Next four lines take equal entropies for o and m:
Window at 300 K: 10.79 to 12.73 nm
Margin at 300 K: 4.91 meV/f.u.
Same margin with strain cost: -1.46 meV/f.u.
Window closes at: 429 K
Entropy o-m needed at 800 K: more than 0.0177 meV/K/f.u.
Formula units in grain at m-t crossing: 15420
Whole-grain margin without strain or entropy: 252 eV
Thermal energy at 300 K: 0.0259 eV
every check passed
```
